# Self-energy versus cumulant periodization for the half-filled Hubbard chain: test program

```python
# Cumulant versus self-energy periodization, half-filled Hubbard chain (mu = U/2).
# T hopping matrix (-t on bonds), eps_k = -2t cos k, Sigma = z - T - 1/G, M = 1/(1/G + T).
# Periodization X(k) = v^+ X v, v_j = exp(ikj)/sqrt(Nc);
# G_S = 1/(z - eps - Sigma(k)), G_M = 1/(1/M(k) - eps).
# Under test: M_r = O(t^r/U^(r+1)) deep in the gap; Sigma ~ (U^2/4)/(z - s cos k), s = -8t<S.S>,
# long ranged as z -> 0; G_S has one pole between adjacent in-gap poles of Sigma(k)
# (dimer: Z = 1/(1+U^2/36t^2) at k = pi/2); G_M has none where d > |T| + 2t
# (d = distance to the cluster spectrum). References: exact diagonalization, Lieb-Wu gap.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import j1
from scipy import constants as const
from functools import lru_cache

t, U, a, om = 0.25, 3.0, 4.0, 0.05
pi, inv = np.pi, np.linalg.inv
rng = np.random.default_rng(1)
eps = lambda k: -2*t*np.cos(k)
fmt = lambda xs, f="%.4f": " ".join(f % x for x in xs)

@lru_cache(None)
def states(L, n):
    return [s for s in range(2**L) if bin(s).count("1") == n]

@lru_cache(None)
def annih(L, n, i):
    idx = {s: m for m, s in enumerate(states(L, n-1))}
    r, c, v = [], [], []
    for m, s in enumerate(states(L, n)):
        if s >> i & 1:
            r.append(idx[s ^ (1 << i)]); c.append(m)
            v.append((-1.0)**bin(s & ((1 << i)-1)).count("1"))
    return sp.csr_matrix((v, (r, c)), shape=(len(idx), len(states(L, n))))

def hop(L, ring):
    T = np.zeros((L, L))
    for i in range(L if ring else L-1):
        T[i, (i+1) % L] = T[(i+1) % L, i] = -t
    return T

def ham(T, u, nu, nd):
    L = len(T)
    def kin(n):
        K = sp.csr_matrix((len(states(L, n)),)*2)
        if n > 0:
            for i, j in zip(*np.nonzero(T)):
                K = K + T[i, j]*(annih(L, n, int(i)).T @ annih(L, n, int(j)))
        return K
    occ = lambda n: np.array([[s >> i & 1 for i in range(L)] for s in states(L, n)], float)
    Ku, Kd = kin(nu), kin(nd)
    diag = u*(occ(nu) @ occ(nd).T).ravel() - u/2*(nu+nd)
    return (sp.kron(Ku, sp.identity(Kd.shape[0])) + sp.kron(sp.identity(Ku.shape[0]), Kd)
            + sp.diags(diag)).tocsr()

def excite(L, psi):
    n = L//2
    P = psi.reshape(len(states(L, n)), -1)
    return (np.array([(annih(L, n, i) @ P).ravel() for i in range(L)]),
            np.array([(annih(L, n+1, i).T @ P).ravel() for i in range(L)]))

class Cluster:
    def __init__(s, L, u, ring=False):
        s.L, s.T, n = L, hop(L, ring), L//2
        E, V = np.linalg.eigh(ham(s.T, u, n, n).toarray())
        rem, add = excite(L, V[:, 0])
        Em, Vm = np.linalg.eigh(ham(s.T, u, n-1, n).toarray())
        Ep, Vp = np.linalg.eigh(ham(s.T, u, n+1, n).toarray())
        s.E = np.concatenate([E[0]-Em, Ep-E[0]])
        s.Q = np.hstack([rem @ Vm, add @ Vp])
        s.d = np.abs(s.E).min()
        s.nT = np.linalg.norm(s.T, 2)
    def G(s, z): return (s.Q/(z-s.E)) @ s.Q.T
    def M(s, z): return inv(inv(s.G(z)) + s.T)
    def S(s, z): return z*np.eye(s.L) - s.T - inv(s.G(z))

def per(X, k):
    k = np.asarray(k, float)
    return sum(np.trace(X, offset=r)*np.exp(1j*k*r) for r in range(1-len(X), len(X)))/len(X)
GS = lambda c, k, z: 1/(z - eps(k) - per(c.S(z), k))
GM = lambda c, k, z: per(c.M(z), k)/(1 - eps(k)*per(c.M(z), k))

def lanczos(H, v, m=80):
    nrm = np.vdot(v, v).real
    V = np.zeros((m, len(v)), complex); al, be = [], []
    q = v/np.sqrt(nrm)
    for j in range(m):
        V[j] = q
        w = H @ q
        al.append(np.vdot(q, w).real)
        w = w - al[-1]*q - (be[-1]*V[j-1] if j else 0)
        w = w - V[:j+1].T @ (V[:j+1] @ w.conj()).conj()
        b = np.linalg.norm(w)
        if b < 1e-9 or j == m-1: break
        be.append(b); q = w/b
    e, X = eigh_tridiagonal(np.array(al), np.array(be))
    return e, nrm*X[0]**2

def ring_lanczos(L, u):
    T, n = hop(L, True), L//2
    H0, Hm, Hp = ham(T, u, n, n), ham(T, u, n-1, n), ham(T, u, n+1, n)
    low = lambda H: eigsh(H, k=1, which="SA", tol=1e-12, ncv=40, v0=rng.normal(size=H.shape[0]))
    E0, V = low(H0); E0 = E0[0]
    rem, add = excite(L, V[:, 0])
    out = []
    for m in range(n+1):
        ph = np.exp(-2j*pi*m*np.arange(L)/L)/np.sqrt(L)
        em, wm = lanczos(Hm, ph @ rem); ep, wp = lanczos(Hp, ph.conj() @ add)
        out.append((np.concatenate([E0-em, ep-E0]), np.concatenate([wm, wp])))
    return out, (low(Hm)[0][0] + low(Hp)[0][0] - 2*E0)/2

def heis_bonds(L, ring):
    pa = [np.array([[0, 1], [1, 0]])/2, np.array([[0, -1j], [1j, 0]])/2, np.diag([.5, -.5])]
    op = lambda x, i: np.kron(np.kron(np.eye(2**i), x), np.eye(2**(L-i-1)))
    B = [sum(op(x, i) @ op(x, (i+1) % L) for x in pa).real for i in range(L if ring else L-1)]
    g = np.linalg.eigh(sum(B))[1][:, 0]
    return np.array([g @ b @ g for b in B])

def lieb_wu_half(u):
    g1 = u - 4*t + 8*t*quad(lambda w: j1(w)/w/(1+np.exp(w*u/(2*t))), 0, 80*t/u,
                            limit=500, epsabs=1e-12)[0]
    g2 = 16*t*t/u*quad(lambda y: np.sqrt(y*y-1)/np.sinh(2*pi*t*y/u), 1, 1+8*u/t,
                       limit=500, epsabs=1e-12)[0]
    assert abs(g1-g2) < 1e-6*t
    return g2/2

print(f"inputs: t = {t} eV, U = {U} eV, U/t = {U/t:.0f}, a = {a} A, omega = {om} eV")
# ---- reference lattice
r6, _ = ring_lanczos(6, U); c6r = Cluster(6, U, True)
for m, (e, w) in enumerate(r6):
    v = np.exp(2j*pi*m*np.arange(6)/6)/np.sqrt(6)
    assert abs(np.sum(w/(1j*om-e)) - v.conj() @ c6r.G(1j*om) @ v) < 1e-8
r8, half8 = ring_lanczos(8, U); hLW = lieb_wu_half(U)
for e, w in r8:
    assert abs(w.sum()-1) < 1e-9 and np.abs(e[w > 1e-8]).min() > half8 - 1e-6
assert abs(half8/hLW - 1) < 0.1 and hLW > 3*t
assert abs(np.sum(r8[2][1]/(0-r8[2][0]))) < 1e-7
print(f"half gap: Lieb-Wu {hLW:.4f} eV, 8-ring {half8:.4f} eV")
k8 = 2*pi*np.arange(5)/8
G8 = np.array([np.sum(w/(1j*om-e)) for e, w in r8])
full = lambda x: np.concatenate([x, x[-2:0:-1]])
Mr = np.abs(np.fft.ifft(full(1/(1/G8 + eps(k8)))))
Sr = np.abs(np.fft.ifft(full(1j*om - eps(k8) - 1/G8)))
tail = lambda x: np.sum(x[2:7]**2)/np.sum(x**2)
assert tail(Mr) < 0.1 and tail(Sr) > 0.5
print("8-ring |M_r(i om)| r=0..4 [1/eV]:", fmt(Mr[:5], "%.5f"))
print("8-ring |Sigma_r(i om)| r=0..4 [eV]:", fmt(Sr[:5], "%.3f"))
print(f"share of sum|X_r|^2 at |r|>=2: M {tail(Mr):.4f}, Sigma {tail(Sr):.4f}")
# ---- strong coupling range of M and Sigma
u1, u2 = 50*t, 100*t
ch1, ch2 = Cluster(6, u1), Cluster(6, u2)
ex0 = [np.log2(abs(ch1.M(0.)[0, r]/ch2.M(0.)[0, r])) for r in (1, 3, 5)]
exi = [np.log2(abs(ch1.M(.25j*u1)[0, r]/ch2.M(.25j*u2)[0, r])) for r in range(6)]
assert all(x > r+0.9 for x, r in zip(ex0, (1, 3, 5))) and all(x > r+0.9 for r, x in enumerate(exi))
print("6-chain, U/t 50->100, power of 1/U, M_0r(0) r=1,3,5:", fmt(ex0, "%.3f"))
print("same at z=iU/4, r=0..5:", fmt(exi, "%.3f"))
ss = heis_bonds(6, False); b = -4*t*ss
assert np.allclose(np.diag(ch2.M(0.), 1), -16*t*ss/u2**2, rtol=0.02, atol=0)
pred = -u2**2/4*np.array([1/b[0], -b[1]/(b[0]*b[2]), b[1]*b[3]/(b[0]*b[2]*b[4])])
assert np.allclose(ch2.S(0.)[0, [1, 3, 5]], pred, rtol=0.02, atol=0)
print("6-chain Heisenberg <S.S> bonds 1,2,3:", fmt(ss[:3]))
for c, u in ((ch1, u1), (ch2, u2)):
    print(f"U/t={u/t:.0f}, z=0: M05/M01 {c.M(0.)[0,5]/c.M(0.)[0,1]:.3e},"
          f" Sigma05/Sigma01 {c.S(0.)[0,5]/c.S(0.)[0,1]:.4f}")
print(f"strong-coupling Sigma05/Sigma01: {pred[2]/pred[0]:.4f}")
s6 = -8*t*heis_bonds(6, True)[0]; err = []
for u in (u1, u2):
    Sk = np.fft.fft(Cluster(6, u, True).S(0.5j*t)[0])
    err.append(np.max(np.abs(Sk/(u*u/4/(0.5j*t - s6*np.cos(2*pi*np.arange(6)/6))) - 1)))
assert err[1] < 0.02 and 3 < err[0]/err[1] < 5
print("6-ring one-pole Sigma(k, it/2), max rel error U/t=50,100:", fmt(err))
ss8 = heis_bonds(8, True)[0]; s8 = -8*t*ss8; kap = np.arcsinh(om/s8)
fr = np.abs(np.fft.ifft(1/(1j*om - s8*np.cos(2*pi*np.arange(4096)/4096))))
assert np.allclose(fr[:30], np.exp(-kap*np.arange(30))/np.hypot(om, s8), rtol=1e-9, atol=0)
print(f"8-ring <S.S> {ss8:.4f}, s {s8:.4f} eV, kappa {kap:.4f} per site")
print(f"one-pole estimate of Sigma decay length a/kappa {a/kap:.1f} A")
# ---- dimer closed forms against diagonalization
cl = {n: Cluster(n, U) for n in (2, 4, 6)}; dm = cl[2]
for z in (0.3+0.1j, 1j*om, -0.2):
    S = dm.S(z)
    assert abs(S[0, 0]+S[0, 1] - U*U/4/(z-3*t)) < 1e-9
    assert abs(S[0, 0]-S[0, 1] - U*U/4/(z+3*t)) < 1e-9
def cubic(k):
    P = np.poly1d([1, -eps(k)])*np.poly1d([1, 0, -9*t*t]) - U*U/4*np.poly1d([1, 3*t*np.cos(k)])
    x = np.sort(P.r.real)
    return x, (x*x-9*t*t)/P.deriv()(x)
mid = lambda k: brentq(lambda x: (1/GS(dm, k, x)).real, -3*t+1e-7, 3*t-1e-7, xtol=1e-14)
for k in (pi/6, pi/3, 2*pi/3):
    x, w = cubic(k)
    assert abs(x[1]-mid(k)) < 1e-9 and abs(w.sum()-1) < 1e-9
    assert abs(1e-7j*GS(dm, k, x[1]+1e-7j) - w[1]) < 1e-5
    print(f"dimer G_S, k={k/pi:.3f} pi/a: poles {fmt(x)} eV, weights {fmt(w)}")
Zf = 1/(1+U*U/(36*t*t)); vf = Zf*(2*t+U*U/(12*t))
assert abs((mid(pi/2+1e-4)-mid(pi/2-1e-4))/2e-4 - vf) < 1e-6
kk = (np.arange(400)+0.5)*pi/400
wgap = np.mean([cubic(k)[1][1] for k in kk])
print(f"dimer Sigma poles +-{3*t:.4f} eV, U^2/4 {U*U/4:.4f} eV^2, U^2/12t {U*U/12/t:.4f} eV")
print(f"spurious band at pi/2a: Z {Zf:.4f}, hbar v {vf*a:.4f} eV A"
      f" = {vf*a*const.e*const.angstrom/const.hbar:.3e} m/s")
print(f"zone-averaged in-gap weight per spin {wgap:.4f}")
def quartic_edge(u):
    Db, Da = np.poly1d([1, -3*t, -u*u/4]), np.poly1d([1, 3*t, -u*u/4]); ed = []
    for k in kk:
        P = Db*Da - float(eps(k))*(float(np.cos(k/2)**2)*(np.poly1d([1, -3*t])*Da)
                                   + float(np.sin(k/2)**2)*(np.poly1d([1, 3*t])*Db))
        x = P.r
        assert np.abs(x.imag).max() < 1e-6
        ed.append(x.real[x.real > 0].min())
    return min(ed), kk[int(np.argmin(ed))]
def scan_edge(c, u):
    f = lambda x: np.max((eps(kk)*per(c.M(x), kk)).real) - 1
    xs = np.linspace(0, u/2, 1201)
    assert f(0.) < 0
    for x0, x1 in zip(xs, xs[1:]):
        if f(x1) > 0: return brentq(f, x0, x1, xtol=1e-12)
assert np.allclose(eps(kk)*per(dm.M(0.), kk), -24*t*t*np.cos(kk)**2/U**2, atol=1e-10)
eq, kq = quartic_edge(U)
assert abs(eq - scan_edge(dm, U)) < 1e-7
R = np.hypot(3*t, U)/2; xz = np.hypot(3*t, U/2)
for p in (R-1.5*t, R+1.5*t):
    assert abs(GM(dm, pi/2, p+1e-8)) > 1e6
assert abs(brentq(lambda x: GM(dm, pi/2, x).real, R-1.49*t, R+1.49*t) - xz) < 1e-8
print(f"dimer G_M at pi/2a: poles +-{R-1.5*t:.4f}, +-{R+1.5*t:.4f} eV; extra zeros +-{xz:.4f} eV")
print(f"dimer G_M addition edge {eq:.4f} eV at mesh point k={kq/pi:.3f} pi/a")
# ---- cluster size 2, 4, 6
Z = {}; eta = 1e-6
for n, c in cl.items():
    for x in np.linspace(0, 0.9*(c.d-c.nT), 7):
        assert np.linalg.norm(c.M(x), 2) <= 1/(c.d-x-c.nT)
    S0 = c.S(0.)
    assert max(abs(S0[i, j]) for i in range(n) for j in range(i, n, 2)) < 1e-8
    Z[n] = (1j*eta*GS(c, pi/2, 1j*eta)).real
    assert Z[n] > 0.02 and abs(GM(c, pi/2, 1j*eta)) < 1e-4
    ed = scan_edge(c, U); safe = c.d - c.nT - 2*t
    assert ed > safe > 0 and 0.7 < ed/hLW < 1.15
    eS = np.abs(GS(c, k8, 1j*om)-G8).max(); eM = np.abs(GM(c, k8, 1j*om)-G8).max()
    assert eM < 0.1*eS
    print(f"Nc={n}: cluster half gap {c.d:.4f} eV, |T| {c.nT:.4f} eV, proven window {safe:.4f} eV")
    print(f"Nc={n}: G_S Z {Z[n]:.4f}; G_M edge {ed:.4f} eV, edge/Lieb-Wu {ed/hLW:.3f}")
    print(f"Nc={n}: max_k |G-G_ring|(i om): G_S {eS:.4f}, G_M {eM:.4f} 1/eV")
assert abs(Z[2]-Zf) < 1e-8 and Z[2] > Z[4] > Z[6]
print(f"Im G(pi/2a, i om): ring {G8[2].imag:.4f}, dimer G_M {GM(dm,pi/2,1j*om).imag:.4f},"
      f" G_S {GS(dm,pi/2,1j*om).imag:.4f} 1/eV")
# ---- interlacing on the four-site cluster
c = cl[4]; lim = 0.98*c.d; poles = []
for i in range(4):
    g = lambda x: np.linalg.eigvalsh(c.G(x))[i]
    if g(-lim) > 0 > g(lim): poles.append(brentq(g, -lim, lim, xtol=1e-14))
poles.sort(); assert len(poles) >= 2
f = lambda x: (1/GS(c, pi/3, x)).real; roots = []
for p, q in zip(poles, poles[1:]):
    vals = np.array([f(x) for x in np.linspace(p+1e-6, q-1e-6, 301)])
    assert vals[0] < 0 < vals[-1] and np.all(np.diff(vals) > 0)
    roots.append(brentq(f, p+1e-6, q-1e-6, xtol=1e-14))
wts = [(1e-7j*GS(c, pi/3, x+1e-7j)).real for x in roots]
assert max(np.abs(roots)) < hLW and min(wts) > 0
print("Nc=4 in-gap Sigma poles [eV]:", fmt(poles))
print("Nc=4 G_S in-gap poles at k=pi/3a [eV]:", fmt(roots), "weights", fmt(wts))
# ---- weak coupling: cumulant periodization overestimates the gap
ew = quartic_edge(t)[0]; hw = lieb_wu_half(t)
assert abs(ew - scan_edge(Cluster(2, t), t)) < 1e-7 and ew > 5*hw
print(f"U=t={t} eV: dimer G_M edge {ew:.5f} eV, Lieb-Wu half gap {hw:.6f} eV, ratio {ew/hw:.1f}")
print("tests ok")
```

Running it gives:

```
inputs: t = 0.25 eV, U = 3.0 eV, U/t = 12, a = 4.0 A, omega = 0.05 eV
half gap: Lieb-Wu 1.0572 eV, 8-ring 1.1046 eV
8-ring |M_r(i om)| r=0..4 [1/eV]: 0.03104 0.21893 0.00071 0.00907 0.00013
8-ring |Sigma_r(i om)| r=0..4 [eV]: 8.621 1.678 8.431 0.494 8.374
share of sum|X_r|^2 at |r|>=2: M 0.0017, Sigma 0.7269
6-chain, U/t 50->100, power of 1/U, M_0r(0) r=1,3,5: 2.002 3.993 5.983
same at z=iU/4, r=0..5: 1.009 1.998 3.010 3.993 4.998 5.985
6-chain Heisenberg <S.S> bonds 1,2,3: -0.6675 -0.2755 -0.6076
U/t=50, z=0: M05/M01 1.052e-05, Sigma05/Sigma01 0.1877
U/t=100, z=0: M05/M01 6.665e-07, Sigma05/Sigma01 0.1873
strong-coupling Sigma05/Sigma01: 0.1872
6-ring one-pole Sigma(k, it/2), max rel error U/t=50,100: 0.0124 0.0031
8-ring <S.S> -0.4564, s 0.9128 eV, kappa 0.0548 per site
one-pole estimate of Sigma decay length a/kappa 73.1 A
dimer G_S, k=0.167 pi/a: poles -1.5403 -0.6352 1.7425 eV, weights 0.6092 0.0739 0.3169
dimer G_S, k=0.333 pi/a: poles -1.6144 -0.3547 1.7191 eV, weights 0.4867 0.1672 0.3461
dimer G_S, k=0.667 pi/a: poles -1.7191 0.3547 1.6144 eV, weights 0.3461 0.1672 0.4867
dimer Sigma poles +-0.7500 eV, U^2/4 2.2500 eV^2, U^2/12t 3.0000 eV
spurious band at pi/2a: Z 0.2000, hbar v 2.8000 eV A = 4.254e+05 m/s
zone-averaged in-gap weight per spin 0.1137
dimer G_M at pi/2a: poles +-1.1712, +-1.9212 eV; extra zeros +-1.6771 eV
dimer G_M addition edge 1.1310 eV at mesh point k=0.329 pi/a
Nc=2: cluster half gap 1.3311 eV, |T| 0.2500 eV, proven window 0.5811 eV
Nc=2: G_S Z 0.2000; G_M edge 1.1310 eV, edge/Lieb-Wu 1.070
Nc=2: max_k |G-G_ring|(i om): G_S 3.9847, G_M 0.0724 1/eV
Nc=4: cluster half gap 1.1849 eV, |T| 0.4045 eV, proven window 0.2804 eV
Nc=4: G_S Z 0.1285; G_M edge 1.0695 eV, edge/Lieb-Wu 1.012
Nc=4: max_k |G-G_ring|(i om): G_S 2.5601, G_M 0.0451 1/eV
Nc=6: cluster half gap 1.1317 eV, |T| 0.4505 eV, proven window 0.1812 eV
Nc=6: G_S Z 0.0910; G_M edge 1.0407 eV, edge/Lieb-Wu 0.984
Nc=6: max_k |G-G_ring|(i om): G_S 1.8137, G_M 0.0348 1/eV
Im G(pi/2a, i om): ring -0.0295, dimer G_M -0.0277, G_S -4.0142 1/eV
Nc=4 in-gap Sigma poles [eV]: -0.8106 -0.5370 0.5370 0.8106
Nc=4 G_S in-gap poles at k=pi/3a [eV]: -0.7634 -0.3492 0.7255 weights 0.0218 0.0909 0.0102
U=t=0.25 eV: dimer G_M edge 0.00766 eV, Lieb-Wu half gap 0.000628 eV, ratio 12.2
tests ok
```
